The first nucleation theorem without the capillarity approximation

A metastable vapour in a fixed volume V exchanges heat and particles with a reservoir at temperature T and chemical potential μ. To condense, it must pass through a rare configuration containing a critical nucleus. The work of forming that nucleus is W*, and this problem asks how W* responds to μ at fixed T and V. The nucleus may be small and diffuse, with no bulk-like core. No surface tension is introduced until part (e), where one is needed for comparison.

**(a) Let q be a coordinate that measures progress towards condensation, for example the size of the largest cluster. Define the work W(q,μ) of bringing the system from the metastable state to a given q, and find its derivative with respect to μ at fixed q.**

Let A be the set of configurations that make up the metastable vapour, for instance all those without a large cluster. Both A and q must be defined from particle positions alone, without reference to μ. For each, sum the grand-canonical weights of the states allowed:

Ξ_q = Σ_(states with q) exp[(μN − E)/k_BT]

Ξ_A = Σ_(states in A) exp[(μN − E)/k_BT]

N and E are the particle number and energy of a state. In a classical fluid the sum stands for a sum over N and a phase-space integral. If q is continuous, "states with q" means states in a bin of fixed small width around q. The restricted grand potentials and their difference are

Ω_q = −k_BT ln Ξ_q,  Ω_A = −k_BT ln Ξ_A

W(q,μ) = Ω_q − Ω_A = −k_BT ln(Ξ_q/Ξ_A).

The ratio Ξ_q/Ξ_A is the probability of finding q relative to that of finding the vapour, so a large W means a rare configuration.

If E does not depend on μ, then μ enters Ξ_q through the factor exp(μN/k_BT) and nowhere else. Therefore

∂Ω_q/∂μ = −(k_BT/Ξ_q) ∂Ξ_q/∂μ

= −(k_BT/Ξ_q) Σ_(states with q) (N/k_BT) exp[(μN − E)/k_BT]

= −⟨N⟩_q,

where ⟨N⟩_q is the mean particle number among states with the given q. The same steps give ∂Ω_A/∂μ = −⟨N⟩_A. Subtracting,

(∂W/∂μ)_q = −(⟨N⟩_q − ⟨N⟩_A).

The bracket counts all particles in V with the growing nucleus present, minus all particles in the same V without it. No surface has been drawn around the nucleus, and no decision is needed about which molecules belong to it.

**(b) The barrier is W*(μ) = W(q*,μ), where q* is the position of the maximum of W between the vapour and the condensed state. This position moves when μ changes. Find the total derivative dW*/dμ.**

Take q continuous first. At the top,

∂W/∂q = 0 at q = q*(μ).

If ∂²W/∂q² is not zero there, this condition fixes a differentiable function q*(μ). The chain rule gives

dW*/dμ = (∂W/∂μ)_q + (∂W/∂q)(dq*/dμ), evaluated at q*.

The second term is zero because its first factor vanishes. The nucleus does change with μ, but at a maximum a small change of q costs no work to first order. What remains is

dW*/dμ = −Δn*,  Δn* = ⟨N⟩_(q*) − ⟨N⟩_A,

at fixed T and V. This is the first nucleation theorem. It is dimensionless on both sides, since W* and μ are both energies.

If q is an integer, q* stays constant over an interval of μ, and the result of part (a) applies there directly. At isolated values of μ two sizes may tie for the maximum. Since W* is the larger of two curves with slopes −Δn₁ and −Δn₂, the curve with the smaller excess takes over as μ rises. There W* has a kink, Δn* jumps downwards, and the derivative exists only from each side.

The choice of q matters in one respect. Another coordinate may give another top, hence another W* and another Δn*. The theorem relates the two quantities belonging to the same choice.

**(c) Check the theorem on a system small enough to sum completely, and decide whether Δn* is the number of particles in the critical cluster.**

Consider a 4 × 4 lattice with periodic edges. A site holds zero or one particle, and each pair of occupied neighbours lowers the energy by ε = 2.5 k_BT. There are 2¹⁶ = 65536 states, so the sums of part (a) can be done without approximation.

A reference value of μ follows from exchanging particles and holes. Let B be the number of occupied neighbour pairs and M the number of sites. Each site has four neighbours, so there are 2M pairs in all, and the exchange turns B into 2M − 4N + B and N into M − N. The quantity −εB − μN then becomes

−εB + (4ε + μ)N + constant.

It keeps its form if 4ε + μ = −μ, that is μ = −2ε. This is the symmetric point between empty and full lattices. Take μ higher than this by 0.2 k_BT, let q be the size of the largest cluster, and let A contain the states with q ≤ 2.

The summation puts the barrier top at q* = 7, with W* = 6.39 k_BT. The mean particle numbers give

Δn* = 7.009 − 0.174 = 6.835.

The slope obtained by recomputing the barrier at slightly different μ is −6.835, as the theorem requires.

The excess is not the cluster size. States at the top hold on average 0.009 particles outside the largest cluster, and the vapour that serves as reference already holds 0.174. Hence Δn* = 7 + 0.009 − 0.174. The difference is small here because this vapour is dilute.

**(d) In a mean-field description the nucleus is a density profile ρ(r), with grand potential Ω[ρ] = F[ρ] − μ∫ρ dV. Derive the theorem in this language, taking**

F[ρ] = ∫[f(ρ) + (κ/2)|∇ρ|²] dV,

**where f is the free-energy density of the uniform fluid and κ > 0 is a constant.**

Change the profile by δρ. To first order,

δΩ = ∫[f′(ρ)δρ + κ∇ρ·∇δρ − μδρ] dV.

Since ∇ρ·∇δρ = ∇·(δρ∇ρ) − δρ∇²ρ, the divergence theorem gives

δΩ = ∫[f′(ρ) − κ∇²ρ − μ]δρ dV + κ∮δρ (∂ρ/∂n) dS.

Let the normal gradient vanish at the wall of V, far from the nucleus. The surface term is then zero. The critical profile ρ* is a stationary point, so δΩ = 0 for every δρ, and

f′(ρ*) − κ∇²ρ* = μ.

When μ changes by dμ, the profile changes by (∂ρ*/∂μ)dμ. This is one particular δρ, and it contributes nothing to Ω in first order. The explicit term −μ∫ρ dV remains:

dΩ[ρ*]/dμ = −∫ρ* dV.

The uniform vapour, with density ρ_v, is also stationary because f′(ρ_v) = μ. Hence dΩ[ρ_v]/dμ = −∫ρ_v dV. With W* = Ω[ρ*] − Ω[ρ_v],

dW*/dμ = −∫(ρ* − ρ_v) dV = −Δn*.

The integral converges without a dividing surface, because ρ* approaches ρ_v away from the nucleus.

The argument needs a profile that varies smoothly with μ. Far from the wall a nucleus can be shifted bodily at no cost, so its centre is held at the origin to select one member of the family. Differentiating the stationarity condition with respect to μ gives [f″(ρ*) − κ∇²](∂ρ*/∂μ) = 1. The operator on the left is the second variation of Ω. If it has no zero eigenvalue among spherically symmetric changes it can be inverted, and the profile then varies smoothly with μ.

The functional must be an approximate one, such as the mean-field form above. The exact equilibrium F[ρ] is the lowest value of ⟨E⟩ − TS among all statistical ensembles with density ρ. Mixing two ensembles mixes their densities and mean energies linearly, while the entropy is at least the weighted average of the two. Hence the exact F is convex, and every stationary point of Ω is a minimum. A critical nucleus, which is a saddle, cannot appear there. The restricted sums of part (a) avoid this difficulty because q is held fixed.

The two versions of W* also differ in what they count. Ξ_q includes all positions of the nucleus in V, whereas the profile has a fixed centre. Each W* obeys the theorem with its own excess.

**(e) Now make the capillarity approximation: a sphere of bulk liquid with a sharp surface and a constant tension γ. Does its barrier obey the theorem, and would agreement with the theorem support the approximation?**

A uniform phase has Ω = −pV. Replacing vapour by liquid at the same μ inside radius R, and adding the surface, costs

W(R) = 4πR²γ − (4π/3)R³Δp,  Δp = p_l(μ) − p_v(μ).

Stationarity requires 8πRγ − 4πR²Δp = 0, so R = 2γ/Δp. Inserting Δp = 2γ/R,

W_cap = 4πR²γ − (8π/3)R²γ = (4π/3)γR² = 16πγ³/[3(Δp)²].

At fixed T each bulk phase obeys dp = ρ dμ, so d(Δp)/dμ = ρ_l − ρ_v. With γ constant,

dW_cap/dμ = −32πγ³(ρ_l − ρ_v)/[3(Δp)³].

Since (Δp)³ = 8γ³/R³, this is

dW_cap/dμ = −(ρ_l − ρ_v)(4π/3)R³ = −n_cap.

The right side is minus the excess of the assumed sphere, so the theorem holds. It is a consistency relation between a barrier and its own excess number. That the capillarity barrier satisfies it says nothing about whether W_cap is accurate.

**(f) Compute the critical nucleus of a van der Waals fluid from the functional of part (d). Test the theorem and compare with capillarity.**

The uniform fluid has

f(ρ) = k_BTρ{ln[bρ/(1 − bρ)] − 1} − aρ².

Here b has been written in place of the cubed thermal wavelength in the logarithm. This shifts μ by a constant at fixed T and affects no derivative. From p = ρf′ − f,

f′(ρ) = k_BT{ln[bρ/(1 − bρ)] + bρ/(1 − bρ)} − 2aρ

p = ρk_BT/(1 − bρ) − aρ².

At the critical point the first and second derivatives of p vanish:

k_BT_c/(1 − bρ)² = 2aρ,  bk_BT_c/(1 − bρ)³ = a.

Dividing the first by the second gives (1 − bρ)/b = 2ρ, so bρ = 1/3 and a = 27bk_BT_c/8.

Choose T = 300 K, T_c = 400 K, b = 5.00 × 10⁻²⁹ m³ and κ = aℓ² with ℓ = 4.00 × 10⁻¹⁰ m. These are round model values and represent no particular substance. They give a = 9.319 × 10⁻⁴⁹ J m³ and κ = 1.491 × 10⁻⁶⁷ J m⁵.

Capillarity needs the planar tension of the same functional. At coexistence, with chemical potential μ_c and pressure p_c, the flat profile obeys κρ″ = f′(ρ) − μ_c. Multiplying by ρ′ and integrating from the vapour gives

(κ/2)ρ′² = ω(ρ),  ω = f − μ_cρ + p_c.

The tension is the excess grand potential per area:

γ = ∫[ω + (κ/2)ρ′²] dz = ∫κρ′² dz = ∫√(2κω) dρ,

the last integral running from the vapour density to the liquid density. Its value is γ = 1.058 × 10⁻² J m⁻².

The spherical nucleus obeys

κ(ρ″ + 2ρ′/r) = f′(ρ) − μ,

with ρ′ = 0 at the centre and at a distant wall. Numerical solution at four values of μ gives the following, with energies in units of k_BT:

μ − μ_c | W* | Δn* | W_cap | n_cap
0.10 | 173.0 | 3684 | 178.7 | 3585
0.15 | 70.13 | 1109 | 79.25 | 1058
0.20 | 33.36 | 481.7 | 44.58 | 444.6
0.25 | 15.58 | 263.1 | 28.61 | 226.3

The column Δn* is the integral of ρ* − ρ_v. The slope dW*/dμ was found separately, from barriers of nuclei solved at neighbouring μ. It equals −3684, −1109, −481.7 and −263.1, in agreement with the theorem to the digits shown.

The theorem can also be tested over a finite interval. Between offsets 0.15 and 0.20 the barrier falls by 36.77 k_BT, and the integral of Δn* over μ is 36.77 k_BT. The mean excess over the interval is 36.77/0.05 ≈ 735, which lies between the end values 1109 and 482.

Take the offset 0.20 in detail. The capillarity radius is R = 2.041 × 10⁻⁹ m, so

W_cap = (4π/3)(1.058 × 10⁻² J m⁻²)(2.041 × 10⁻⁹ m)² ≈ 1.85 × 10⁻¹⁹ J.

With k_BT = 4.142 × 10⁻²¹ J this is 44.6 k_BT. The liquid and vapour densities at this μ are 1.422 × 10²⁸ and 0.175 × 10²⁸ m⁻³, so

n_cap = (1.247 × 10²⁸ m⁻³)(4π/3)(2.041 × 10⁻⁹ m)³ ≈ 444, which differs from the tabulated 444.6 through rounding of the inputs.

The profile gives W* = 33.36 k_BT = 1.382 × 10⁻¹⁹ J. Relative to this value, capillarity is too high by 34%. At offset 0.10 the corresponding error is 3%, and at 0.25 it is 84%. The theorem holds equally well in all these cases.

At offset 0.20 the density at the centre is 1.369 × 10²⁸ m⁻³, about 4% below that of bulk liquid at the same μ. Yet Δn* exceeds n_cap by 37. The profile falls outwards from its centre, so the region inside R contributes less than n_cap. More than 37 excess particles must therefore lie outside R, in the diffuse tail that the sharp sphere omits.

The second variation shows what kind of stationary point this is. Its two lowest spherically symmetric eigenvalues are −0.40 and 2.91, in units of k_BTb. The first belongs to growth or shrinkage and the second is positive, so zero is absent and the smoothness condition of part (d) is met. The lowest eigenvalue with the angular form of a translation is zero to within the grid error. Changes of higher angular order l have the same radial operator plus the positive term κ[l(l + 1) − 2]/r², so their eigenvalues are positive. The nucleus is a saddle with one unstable direction.

In this model the uniform vapour becomes locally unstable at μ − μ_c = 0.33 k_BT. Beyond that point there is no metastable reference state, and neither W* nor Δn* is defined.

**(g) Suppose the nucleation rate has the form J = K exp(−W*/k_BT). What does its dependence on μ reveal?**

Take the logarithm, differentiate at fixed T and multiply by k_BT:

k_BT ∂ln J/∂μ = k_BT ∂ln K/∂μ − dW*/dμ = Δn* + k_BT ∂ln K/∂μ.

The slope of ln J gives the excess number once the prefactor term is known or shown to be small. For an ideal vapour with supersaturation S, dμ = k_BT d ln S, and the left side becomes ∂ln J/∂ln S. The vapour of part (f) is not ideal. With S defined as p/p_c, dp = ρ_v dμ gives k_BT d ln S = (ρ_v k_BT/p) dμ, and at offset 0.20 the equation of state makes this factor about 1.4, so ∂ln J/∂ln S must be multiplied by it. The prefactor term need not be negligible for a small nucleus: if K is proportional to exp(μ/k_BT), as an arrival rate from an ideal vapour is, the term equals 1, against an excess near 7 in part (c). The slope does not give the barrier itself: integrating Δn* yields differences of W*, and one reference value must come from elsewhere.

The variable must be the chemical potential of the vapour. Using μ − μ_c(T) changes nothing, since μ_c is constant at fixed T. The difference D = μ_v(p) − μ_l(p), with both phases at the actual pressure p of the supersaturated vapour, is another matter. Here dp = ρ_v dμ, and the liquid's chemical potential changes by dp/ρ_l, where ρ_l is now the liquid density at pressure p. Thus

dD = (1 − ρ_v/ρ_l) dμ,

−dW*/dD = Δn*/(1 − ρ_v/ρ_l).

The two slopes agree when the vapour is much less dense than the liquid. In the model of part (f) at offset 0.20 the ratio ρ_v/ρ_l is about 0.13, and they differ by about 15%. Temperature must stay fixed in either case, because varying T also changes the restricted sums through the factor 1/k_BT in the weights exp[(μN − E)/k_BT], as well as the prefactor k_BT in Ω_q and Ω_A.

The numerical check carries out the numerical checks of parts (c), (e) and (f).

Computed values

```
temperature T = 300 K, critical temperature = 400 K
excluded volume b = 5.00e-29 m^3, gradient length = 4.00e-10 m
attraction a = 9.3194e-49 J m^3, kappa = 1.4911e-67 J m^5
kB T = 4.1419e-21 J
coexisting vapour density = 1.1814e+27 m^-3
coexisting liquid density = 1.3616e+28 m^-3
planar tension, quadrature = 1.05776e-02 J m^-2
planar tension, minimized profile = 1.05774e-02 J m^-2
vapour spinodal: (mu - mu_coex)/kB T = 0.3295
--- (mu - mu_coex)/kB T = 0.10
W* = 173.0430 kB T = 7.1673e-19 J
excess number = 3684.4122; dW*/dmu = -3684.4118 (dimensionless)
capillarity: W* = 178.6877 kB T, excess = 3584.9469
capillarity radius = 4.0871e-09 m
density centre 1.3946e+28, liquid 1.3948e+28 m^-3
vapour density = 1.4119e+27 m^-3
--- (mu - mu_coex)/kB T = 0.15
W* = 70.1281 kB T = 2.9047e-19 J
excess number = 1108.5969; dW*/dmu = -1108.5969 (dimensionless)
capillarity: W* = 79.2474 kB T, excess = 1058.3726
capillarity radius = 2.7218e-09 m
density centre 1.4020e+28, liquid 1.4092e+28 m^-3
vapour density = 1.5608e+27 m^-3
--- (mu - mu_coex)/kB T = 0.20
W* = 33.3552 kB T = 1.3816e-19 J
excess number = 481.6656; dW*/dmu = -481.6656 (dimensionless)
capillarity: W* = 44.5791 kB T, excess = 444.6373
capillarity radius = 2.0414e-09 m
density centre 1.3690e+28, liquid 1.4224e+28 m^-3
vapour density = 1.7464e+27 m^-3
--- (mu - mu_coex)/kB T = 0.25
W* = 15.5781 kB T = 6.4524e-20 J
excess number = 263.1085; dW*/dmu = -263.1085 (dimensionless)
capillarity: W* = 28.6105 kB T, excess = 226.3104
capillarity radius = 1.6354e-09 m
density centre 1.2297e+28, liquid 1.4347e+28 m^-3
vapour density = 1.9947e+27 m^-3
--- integrated theorem, offsets 0.15 to 0.20 kB T
barrier drop = 36.7730 kB T, integral of excess = 36.7730 kB T
--- second variation at offset 0.20, eigenvalues in kB T b
radial: -0.3990, 2.9119; translation: -4.6e-06
--- lattice gas, 65536 states, bond = 2.5 kB T
(mu - mu_coex)/kB T = 0.2; basin: largest <= 2
cluster size at barrier top = 7; W* = 6.39327 kB T
mean N at top = 7.00909, in basin = 0.17370
excess = 6.83538; dW*/dmu = -6.83538
```
